**Dynamical charge of a Rice-Mele chain by finite differences of Berry phases**

The program computes $Z^*=(1/e)\,dp/du$, where $p$ is the dipole per cell and $u$ the cation displacement, from the phase of a ratio of discretised Berry loops. It asserts agreement of the extrapolated result with a closed elliptic-integral formula and with the dipole growth of open chains; all give $Z^*=2.2447$ for period 0.42 nm, gap 8 eV and hopping 1.2 eV. It also asserts the finite-mesh link formula, the sum rule for the two ions, and the removal of a branch jump that would otherwise give $-417.76$. Errors fall by about four when the number of k points $N$ is doubled or the displacement $h$ is halved, while very small $h$ brings rounding error. Pump cycles transfer two electrons or none, according to whether they enclose the gap closing. Further calculations estimate the effects of three-dimensional bonding, screened exchange, an assumed intersite position element, temperature and field. The three-dimensional model gives $Z^*=2.07$, and exchange, with its strength held fixed as the ions move, raises the chain value to 2.37.

## Check in Python

```python
"""Dynamical charge Z* of a Rice-Mele chain from discretised Berry phases.

Result under test: the central difference of the Berry-phase dipole, taken
through the phase of a ratio of loops, tends to
  Z* = Z_A - 1 + (D/(pi W)) {2K + (alpha a/t0) [W^2 E/D^2 - K]},
with errors of second order in displacement h and in k spacing.
Symbols: a period (nm); D half gap (eV); t0 hopping (eV) at bond length a/2,
scaling as 1/length^2; alpha = 4 t0/a; W^2 = D^2 + 4 t0^2; K, E complete
elliptic integrals of parameter m = 4 t0^2/W^2; Z_A, Z_B core charges (e).
Cation A (site energy +D) sits at u, anion B (-D) at a/2; two electrons/cell.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import ellipk, ellipe

A = 0.42
D0 = A / 2
DELTA = 4.0
T0 = 1.2
ALPHA = 4 * T0 / A
CORE = {"A": 2.0, "B": 0.0}
PM = 1e-3                       # one picometre in nm


def hop(length, t0=T0):
    return t0 * (D0 / length) ** 2


def lower_states(k, x_a, x_b, t1, t2, delta):
    """Lower-band vectors; site positions are included in the Bloch phases."""
    ham = np.zeros((len(k), 2, 2), complex)
    ham[:, 0, 0], ham[:, 1, 1] = delta, -delta
    d1 = x_b - x_a
    ham[:, 0, 1] = -t1 * np.exp(1j * k * d1) - t2 * np.exp(1j * k * (d1 - A))
    ham[:, 1, 0] = ham[:, 0, 1].conj()
    return np.linalg.eigh(ham)[1][:, :, 0]


def wilson_loop(x_a, x_b, t1, t2, delta, n):
    g = 2 * np.pi / A
    c = lower_states(g * np.arange(n) / n, x_a, x_b, t1, t2, delta)
    last = c[0] * np.exp(-1j * g * np.array([x_a, x_b]))
    c = np.vstack([c, last])
    overlap = np.sum(c[:-1].conj() * c[1:], axis=1)
    return np.prod(overlap / abs(overlap))


def loop_at(u_a, u_b, delta, n):
    d1 = D0 + u_b - u_a
    return wilson_loop(u_a, D0 + u_b, hop(d1), hop(A - d1), delta, n)


def fd_charge(h, n, delta=DELTA, centre=0.0, ion="A"):
    """Central difference with the polarisation-quantum jump removed."""
    if ion == "A":
        plus = loop_at(centre + h, 0, delta, n)
        minus = loop_at(centre - h, 0, delta, n)
    else:
        plus = loop_at(0, centre + h, delta, n)
        minus = loop_at(0, centre - h, delta, n)
    dphi = -np.angle(plus * np.conj(minus))
    return CORE[ion] - 2 * (A / (2 * np.pi)) * dphi / (2 * h)


def extrapolate_k(h, n):
    return (4 * fd_charge(h, 2 * n) - fd_charge(h, n)) / 3


def extrapolate_h(h, n):
    return (4 * fd_charge(h / 2, n) - fd_charge(h, n)) / 3


def closed_form(delta):
    """Static part and charge-flow part of Z*."""
    w = np.hypot(delta, 2 * T0)
    m = 4 * T0**2 / w**2
    static = CORE["A"] - 1 + 2 * delta * ellipk(m) / (np.pi * w)
    flow = (ALPHA * A * delta / (np.pi * T0 * w)
            * (w**2 * ellipe(m) / delta**2 - ellipk(m)))
    return static, flow


def link_sum(delta, n):
    """Zero-displacement limit of the discretised charge at finite n."""
    k = 2 * np.pi / A * np.arange(n + 1) / n
    g = -2 * T0 * np.cos(k * A / 2)
    theta = np.arctan2(g, delta)
    half = np.diff(theta) / 2
    y = 2 * np.sin(k * A / 2) / np.hypot(delta, g)
    s = np.sin(theta / 2)
    links = (k[1] * s[:-1] * s[1:] / np.cos(half)
             - ALPHA / 2 * (y[:-1] + y[1:]) * np.tan(half))
    return CORE["A"] - A / np.pi * links.sum()


static, flow = closed_form(DELTA)
z_exact = static + flow

# Finite-mesh linear response and converged limit
for n in (6, 8, 13):
    assert abs(extrapolate_h(PM, n) - link_sum(DELTA, n)) < 1e-6
z_best = (4 * extrapolate_k(PM / 2, 100) - extrapolate_k(PM, 100)) / 3
assert abs(z_best - z_exact) < 1e-6
kk = 2 * np.pi / A * np.arange(200) / 200
pop_a = np.mean(abs(lower_states(kk, 0, D0, T0, T0, DELTA)[:, 0]) ** 2)
assert abs(CORE["A"] - 2 * pop_a - static) < 1e-10

# Sum rule, and equivalence of s-p (opposite) and equal hopping signs
z_b = fd_charge(PM, 64, ion="B")
assert abs(fd_charge(PM, 64) + z_b) < 1e-9
same = wilson_loop(0.01, D0, 1.3, 1.1, DELTA, 40)
opposite = wilson_loop(0.01, D0, 1.3, -1.1, DELTA, 40)
assert abs(same - opposite) < 1e-10


# Independent road: growth of the dipole of open chains with length
def open_dipole(u, cells):
    pos = np.repeat(np.arange(cells) * A, 2)
    pos[0::2] += u
    pos[1::2] += D0
    ham = np.diag(np.tile([DELTA, -DELTA], cells))
    bonds = -hop(np.diff(pos))
    ham += np.diag(bonds, 1) + np.diag(bonds, -1)
    vec = np.linalg.eigh(ham)[1][:, :cells]
    core = np.tile([CORE["A"], CORE["B"]], cells)
    return np.sum((core - 2 * np.sum(vec**2, axis=1)) * pos)


h_open = 0.1 * PM
slope = [(open_dipole(h_open, c) - open_dipole(-h_open, c)) / (2 * h_open)
         for c in (30, 40)]
z_open = (slope[1] - slope[0]) / 10
assert abs(z_open - z_exact) < 1e-5

# Jump in the raw phases and its removal by the nearest multiple of 2 pi
raw_p = -np.angle(loop_at(PM, 0, DELTA, 64))
raw_m = -np.angle(loop_at(-PM, 0, DELTA, 64))
raw_diff = raw_p - raw_m
z_raw = CORE["A"] - A * raw_diff / (2 * np.pi * PM)
fixed = raw_diff - 2 * np.pi * np.round(raw_diff / (2 * np.pi))
z_fixed = CORE["A"] - A * fixed / (2 * np.pi * PM)
assert abs(z_fixed - z_exact) < 2e-3
assert abs(z_raw - (z_exact - A / PM)) < 2e-3


def pumped_electrons(offset):
    ang = np.linspace(0, 2 * np.pi, 41)
    loops = [wilson_loop(0, D0, T0 + 0.5 * np.cos(x), T0 - 0.5 * np.cos(x),
                         offset + 2 * np.sin(x), 100) for x in ang]
    steps = [-np.angle(q * np.conj(p)) for p, q in zip(loops, loops[1:])]
    return 2 * sum(steps) / (2 * np.pi)


pump_in, pump_out = pumped_electrons(0.0), pumped_electrons(4.0)
assert abs(abs(pump_in) - 2) < 1e-8 and abs(pump_out) < 1e-8

# Orders of convergence and rounding floor
meshes = (8, 16, 32, 64, 128)
err_k = [extrapolate_h(PM, n) - z_exact for n in meshes]
assert abs(err_k[2] / err_k[3] - 4) < 0.15
assert abs(err_k[3] / err_k[4] - 4) < 0.15
steps_pm = (8, 4, 2, 1)
err_h = [extrapolate_k(s * PM, 100) - z_exact for s in steps_pm]
assert abs(err_h[1] / err_h[2] - 4) < 0.15
assert abs(err_h[2] / err_h[3] - 4) < 0.15
tiny = max(abs(fd_charge(f * 1e-13, 200) - link_sum(DELTA, 200))
           for f in (1, 2, 3))
moderate = abs(fd_charge(1e-4, 200) - link_sum(DELTA, 200))
assert tiny > moderate

# Small gaps: mild k error, severe displacement error
small_k = {d: link_sum(d, 32) / sum(closed_form(d)) - 1 for d in (0.4, 0.04)}
assert all(abs(v) < 0.02 for v in small_k.values())
small_h = {d: fd_charge(2 * PM, 400, d) / link_sum(d, 400) - 1
           for d in (4.0, 0.4, 0.2)}
assert abs(small_h[0.4]) > 10 * abs(small_h[4.0])
assert 3 < small_h[0.2] / small_h[0.4] < 5


# Neglected effect: three-dimensional rocksalt s-p bonding
def rocksalt_charge(t0, ion="A", n=64, n_perp=8, h=PM):
    g = 4 * np.pi / A
    kp = g * (np.arange(n_perp) + 0.5) / n_perp
    k = np.stack(np.meshgrid(g * np.arange(n) / n, kp, kp, indexing="ij"), -1)
    k = k.reshape(n, n_perp**2, 3)
    loops = []
    for u in (h, -h):
        u_a, u_b = (u, 0.0) if ion == "A" else (0.0, u)
        ham = np.zeros(k.shape[:2] + (4, 4), complex)
        ham[..., 0, 0] = DELTA
        for j in (1, 2, 3):
            ham[..., j, j] = -DELTA
        for axis in range(3):
            for sign in (1, -1):
                bond = np.zeros(3)
                bond[axis] = sign * D0
                bond[0] += u_b - u_a
                length = np.linalg.norm(bond)
                wave = np.exp(1j * (k @ bond))
                for j in range(3):
                    ham[..., 0, j + 1] += (hop(length, t0) * bond[j]
                                           / length * wave)
        for j in (1, 2, 3):
            ham[..., j, 0] = ham[..., 0, j].conj()
        c = np.linalg.eigh(ham)[1][..., :3]
        x = np.array([u_a] + [D0 + u_b] * 3)
        last = np.exp(-1j * g * x)[None, :, None] * c[0]
        c = np.concatenate([c, last[None]])
        det = np.linalg.det(np.swapaxes(c[:-1].conj(), -1, -2) @ c[1:])
        loops.append(np.prod(det / abs(det), axis=0))
    dphi = -np.angle(loops[0] * loops[1].conj())
    core = {"A": 2.0, "B": 4.0}[ion]       # six p electrons per cell
    return core - 2 * dphi.mean() / g / (2 * h)


z_3d = rocksalt_charge(T0)
assert abs(z_3d + rocksalt_charge(T0, "B")) < 1e-8
weak = 0.1
assert abs(rocksalt_charge(weak) - 2 - 4 * (weak / (2 * DELTA))**2) < 2e-5

# Neglected effect: screened exchange between neighbouring sites
EPS_INF = 3.0
v_ex = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_INF * D0 * 1e-9)


def bond_orders(u, t1, t2):
    c = lower_states(kk, u, D0, t1, t2, DELTA)
    pair = c[:, 0].conj() * c[:, 1]
    d1 = D0 - u
    return np.array([np.mean((pair * np.exp(1j * kk * d)).real)
                     for d in (d1, d1 - A)])


order_0 = bond_orders(0, T0, T0)[0]
ex_loops = []
for u in (PM, -PM):
    bare = np.array([hop(D0 - u), hop(D0 + u)])
    t_sc = bare.copy()
    for _ in range(60):
        t_sc = bare + v_ex * (bond_orders(u, *t_sc) - order_0)
    ex_loops.append(wilson_loop(u, D0, t_sc[0], t_sc[1], DELTA, 200))
dphi_ex = -np.angle(ex_loops[0] * np.conj(ex_loops[1]))
z_ex = CORE["A"] - A * dphi_ex / (2 * np.pi * PM)
band = np.sqrt(DELTA**2 + 4 * T0**2 * np.cos(kk * A / 2)**2)
chi = np.mean(np.sin(kk * A / 2)**2 / band)
gain = 1 / (1 - v_ex * chi)
assert abs(z_ex - (static + gain * flow)) < 1e-3

# Neglected effect: position matrix element between neighbouring sites
X_BOND = 0.01


def bond_dipole(u):
    p1, p2 = bond_orders(u, hop(D0 - u), hop(D0 + u))
    return 4 * (hop(D0 - u, X_BOND) * p1 - hop(D0 + u, X_BOND) * p2)


z_bond = (bond_dipole(PM) - bond_dipole(-PM)) / (2 * PM)

# Phonon scales, polarisation, temperature and field
TEMP, E_TO, MASS_A, MASS_B, FIELD = 400.0, 0.050, 24.3, 16.0, 10.0
mu = MASS_A * MASS_B / (MASS_A + MASS_B) * sc.atomic_mass
w_to = E_TO * sc.e / sc.hbar
volume = (A * 1e-9)**3 / 4
coth = 1 / np.tanh(E_TO * sc.e / (2 * sc.k * TEMP))
rms = np.sqrt(sc.hbar / (2 * mu * w_to) * coth) * 1e9
nodes, weights = np.polynomial.hermite.hermgauss(9)
z_thermal = sum(w * fd_charge(0.1 * PM, 200, centre=np.sqrt(2) * rms * x)
                for x, w in zip(nodes, weights)) / np.sqrt(np.pi)
boltz = np.exp(-2 * DELTA * sc.e / (2 * sc.k * TEMP))
pol_pm = z_exact * sc.e * 1e-12 / volume * 100     # C/m2 to uC/cm2


def lo_energy(z):
    w2 = w_to**2 + (z * sc.e)**2 / (sc.epsilon_0 * EPS_INF * mu * volume)
    return sc.hbar * np.sqrt(w2) / sc.e * 1e3


u_field = z_exact * sc.e * FIELD * 1e8 / (mu * w_to**2) * 1e12
drop = FIELD * 1e8 * A * 1e-9

print(f"period a = {A:.2f} nm; gap = {2*DELTA:.1f} eV; t0 = {T0:.1f} eV")
print(f"hopping slope alpha = {ALPHA:.3f} eV/nm")
print(f"core charges A, B = {CORE['A']:.0f}, {CORE['B']:.0f} e")
print(f"cation population per spin = {pop_a:.5f}")
print(f"static part of Z* = {static:.6f} e")
print(f"charge-flow part of Z* = {flow:.6f} e")
print(f"closed form Z* = {z_exact:.7f} e")
print(f"extrapolated finite difference Z* = {z_best:.7f} e")
print(f"open-chain Z* = {z_open:.6f} e")
print(f"anion charge, h = 1 pm, N = 64: {z_b:.6f} e")
print(f"raw phases at +1, -1 pm, N = 64: {raw_p:.6f}, {raw_m:.6f} rad")
print(f"charge with jump left in = {z_raw:.4f} e")
print(f"phase difference after removal = {fixed:.6f} rad")
print(f"charge with jump removed = {z_fixed:.6f} e")
print(f"pump around gap closing: {pump_in:.6f} electrons (signed)")
print(f"pump not around it: {abs(pump_out):.6f} electrons")
for n, err in zip(meshes, err_k):
    print(f"k error, N = {n}, h extrapolated: {err:.3e} e")
for s, err in zip(steps_pm, err_h):
    print(f"h error, h = {s} pm, k extrapolated: {err:.3e} e")
print(f"error at h = 1e-4 nm, N = 200, from h alone: {moderate:.1e} e")
print(f"largest error at h = 1e-13 to 3e-13 nm: {tiny:.1e} e")
for d, err in small_k.items():
    print(f"relative k error, N = 32, gap {2*d:.2f} eV: {err:.2e}")
for d, err in small_h.items():
    print(f"relative h error, h = 2 pm, gap {2*d:.1f} eV: {err:.2e}")
print(f"3D rocksalt s-p model Z* = {z_3d:.4f} e")
print(f"optical permittivity = {EPS_INF:.1f}; exchange V = {v_ex:.3f} eV")
print(f"exchange gain of flow part = {gain:.4f}; Z* = {z_ex:.4f} e")
print(f"intersite x element {X_BOND:.2f} nm: |change| {abs(z_bond):.4f} e")
print(f"temperature = {TEMP:.0f} K; TO phonon = {E_TO*1e3:.0f} meV")
print(f"masses A, B = {MASS_A:.1f}, {MASS_B:.1f} u")
print(f"rms relative displacement = {rms*1e3:.2f} pm")
print(f"Z* averaged over that displacement = {z_thermal:.5f} e")
print(f"carrier factor exp(-gap/2kT) = {boltz:.1e}")
print(f"volume per ion pair = {volume*1e27:.6f} nm3")
print(f"polarisation per pm = {pol_pm:.4f} uC/cm2")
print(f"LO phonon, chain charge = {lo_energy(z_exact):.1f} meV")
print(f"LO phonon, 3D model charge = {lo_energy(z_3d):.1f} meV")
print(f"rough breakdown field = {FIELD:.0f} MV/cm")
print(f"ionic displacement at that field = {u_field:.2f} pm")
print(f"potential drop per cell at that field = {drop:.2f} eV")
print("tests ok")
```

It prints:

```
period a = 0.42 nm; gap = 8.0 eV; t0 = 1.2 eV
hopping slope alpha = 11.429 eV/nm
core charges A, B = 2, 0 e
cation population per spin = 0.03768
static part of Z* = 1.924643 e
charge-flow part of Z* = 0.320093 e
closed form Z* = 2.2447361 e
extrapolated finite difference Z* = 2.2447361 e
open-chain Z* = 2.244736 e
anion charge, h = 1 pm, N = 64: -2.244723 e
raw phases at +1, -1 pm, N = 64: 3.139762, -3.139762 rad
charge with jump left in = -417.7553 e
phase difference after removal = -0.003661 rad
charge with jump removed = 2.244723 e
pump around gap closing: 2.000000 electrons (signed)
pump not around it: 0.000000 electrons
k error, N = 8, h extrapolated: -1.657e-03 e
k error, N = 16, h extrapolated: -4.098e-04 e
k error, N = 32, h extrapolated: -1.022e-04 e
k error, N = 64, h extrapolated: -2.552e-05 e
k error, N = 128, h extrapolated: -6.380e-06 e
h error, h = 8 pm, k extrapolated: 7.703e-04 e
h error, h = 4 pm, k extrapolated: 1.925e-04 e
h error, h = 2 pm, k extrapolated: 4.813e-05 e
h error, h = 1 pm, k extrapolated: 1.203e-05 e
error at h = 1e-4 nm, N = 200, from h alone: 1.2e-07 e
largest error at h = 1e-13 to 3e-13 nm: 3.7e-05 e
relative k error, N = 32, gap 0.80 eV: -2.12e-05
relative k error, N = 32, gap 0.08 eV: -8.31e-07
relative h error, h = 2 pm, gap 8.0 eV: 2.14e-05
relative h error, h = 2 pm, gap 0.8 eV: -3.64e-03
relative h error, h = 2 pm, gap 0.4 eV: -1.57e-02
3D rocksalt s-p model Z* = 2.0747 e
optical permittivity = 3.0; exchange V = 2.286 eV
exchange gain of flow part = 1.3780; Z* = 2.3657 e
intersite x element 0.01 nm: |change| 0.2114 e
temperature = 400 K; TO phonon = 50 meV
masses A, B = 24.3, 16.0 u
rms relative displacement = 8.36 pm
Z* averaged over that displacement = 2.24726 e
carrier factor exp(-gap/2kT) = 4.0e-51
volume per ion pair = 0.018522 nm3
polarisation per pm = 1.9417 uC/cm2
LO phonon, chain charge = 98.0 meV
LO phonon, 3D model charge = 92.6 meV
rough breakdown field = 10 MV/cm
ionic displacement at that field = 3.89 pm
potential drop per cell at that field = 0.42 eV
tests ok
```
